# Tin-foil boundaries and the depolarization energy of a polarized sphere: verification in Python

```python
"""
Result under test: a periodic dipole sum without its zero-wavevector term
describes a crystal with zero mean field (metal, "tin-foil", boundary).
A large sphere of the same crystal in vacuum has the additional field
-P/(3 eps0) and the additional energy density P^2/(6 eps0).

Symbols: P polarization (along z), eps0 vacuum permittivity, cell = edge
lengths of an orthogonal cell, alpha = Gaussian splitting parameter,
N = depolarization factor. Lattice lengths are in units of the edge a,
fields in P/eps0 and energy densities in P^2/eps0 until the example.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfftn, irfftn, next_fast_len
from scipy.integrate import quad
from scipy.special import erfc, k0, spherical_jn


def grid_points(half_counts, steps):
    axes = [np.arange(-h, h + 1) * s for h, s in zip(half_counts, steps)]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def tinfoil_field(cell, alpha, shift=(0.0, 0.0, 0.0)):
    """Field at the origin of dipoles at lattice points + shift, no k = 0."""
    shift = np.array(shift)
    volume = np.prod(cell)
    r = grid_points((6, 6, 6), cell) + shift
    d = np.linalg.norm(r, axis=1)
    r, d = r[d > 1e-9], d[d > 1e-9]
    gauss = 2 * alpha / np.sqrt(np.pi) * np.exp(-(alpha * d)**2) / d**2
    b = erfc(alpha * d) / d**3 + gauss
    c = 3 * erfc(alpha * d) / d**5 + gauss * (2 * alpha**2 + 3 / d**2)
    short = np.sum(c * r[:, 2]**2 - b) / (4 * np.pi)
    k = grid_points((9, 9, 9), 2 * np.pi / cell)
    k2 = np.sum(k**2, axis=1)
    k, k2 = k[k2 > 1e-9], k2[k2 > 1e-9]
    smooth = -np.sum(k[:, 2]**2 / k2 * np.exp(-k2 / (4 * alpha**2))
                     * np.cos(k @ shift)) / volume
    own_cloud = 0.0
    if np.linalg.norm(shift) < 1e-9:
        own_cloud = alpha**3 / (3 * np.pi**1.5)
    return volume * (short + smooth + own_cloud)


def shaped_field(cell, semi_axes, shift=(0.0, 0.0, 0.0)):
    """Direct sum over a spheroid, averaged over its size by a soft edge."""
    semi_axes = np.array(semi_axes, float)
    half = np.ceil(semi_axes / cell).astype(int) + 1
    r = grid_points(half, cell) + np.array(shift)
    d = np.linalg.norm(r, axis=1)
    r, d = r[d > 1e-9], d[d > 1e-9]
    scaled = np.linalg.norm(r / semi_axes, axis=1)
    weight = 0.5 * erfc((scaled - 0.7) / 0.08)
    terms = weight * (3 * r[:, 2]**2 / d**2 - 1) / d**3
    return np.prod(cell) * np.sum(terms) / (4 * np.pi)


def depolarization_factor(semi_axes):
    x, y, z = np.array(semi_axes, float) / semi_axes[2]
    integral = quad(lambda s: 1 / ((s + z*z) * np.sqrt(
        (s + x*x) * (s + y*y) * (s + z*z))), 0, np.inf)[0]
    return x * y * z * integral / 2


def plates_fields(cell, layers):
    """Fields at all layers of a film between grounded metal plates."""
    a, c = cell[0], cell[2]
    gap = layers * c
    heights = (np.arange(layers) + 0.5) * c
    reach = int(np.ceil(8 * gap / a))
    n = np.arange(-reach, reach + 1) * a
    rho = np.hypot(*np.meshgrid(n, n)).ravel()
    rho, count = np.unique(np.round(rho[rho > 1e-9], 10), return_counts=True)
    g = np.pi * np.arange(1, 101) / gap
    column = g**2 * (k0(np.outer(g, rho)) @ count)
    images = 2 * gap * np.arange(-3000, 3001)
    fields = []
    for z in heights:
        total = 0.0
        for source in heights:
            for offset in (z - source, z + source):
                total -= 2 / gap * np.sum(np.cos(g * offset) * column)
                distance = np.abs(offset + images)
                total += np.sum(2 / distance[distance > 1e-9]**3)
        fields.append(np.prod(cell) * total / (4 * np.pi))
    return np.array(fields)


def wave_in_ball(kr):
    """Centre field of P cos(k.r) in a ball, from its bound charges.
    Returns the cases P parallel to k and P perpendicular to k."""
    x, w = np.polynomial.legendre.leggauss(160)
    radius, wr = (x + 1) / 2, w / 2
    volume_part = 2 * np.pi * np.sum(
        wr[:, None] * w * x * kr * np.sin(kr * np.outer(radius, x)))
    surface_long = 2 * np.pi * np.sum(w * x**2 * np.cos(kr * x))
    surface_trans = np.pi * np.sum(w * (1 - x**2) * np.cos(kr * x))
    return (-(volume_part + surface_long) / (4 * np.pi),
            -surface_trans / (4 * np.pi))


def continuum_energy(eps_in, eps_out):
    """Finite-element field energy per sphere volume: total, inside part."""
    inner = 40
    nodes = np.concatenate([np.linspace(0, 1, inner + 1),
                            np.geomspace(1, 40, 600)[1:]])
    size = len(nodes)
    stiff, stiff_in = np.zeros((size, size)), np.zeros((size, size))
    load = np.zeros(size)
    for e in range(size - 1):
        left, right = nodes[e], nodes[e + 1]
        h = right - left
        eps = eps_in if e < inner else eps_out
        for t in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            r = (left + right + t * h) / 2
            shape = np.array([right - r, r - left]) / h
            slope = np.array([-1.0, 1.0]) / h
            block = eps * h / 2 * (r*r * np.outer(slope, slope)
                                   + 2 * np.outer(shape, shape))
            stiff[e:e+2, e:e+2] += block
            if e < inner:
                stiff_in[e:e+2, e:e+2] += block
                load[e:e+2] += h / 2 * (r*r * slope + 2 * r * shape)
    f = np.zeros(size)
    f[1:-1] = np.linalg.solve(stiff[1:-1, 1:-1], load[1:-1])
    return f @ stiff @ f / 2, f @ stiff_in @ f / 2


def sphere_pair_energy(cell, radius, two_domains=False):
    """Energy density of all dipole pairs in a finite discrete sphere."""
    half = np.floor(radius / cell + 1e-9).astype(int)
    r = grid_points(half, cell)
    sign = (np.sum(r**2, axis=1) <= radius**2 + 1e-9).astype(float)
    number = sign.sum()
    if two_domains:
        sign *= np.where(r[:, 0] >= 0, 1.0, -1.0)
    sign = sign.reshape(2 * half + 1)
    shape = [next_fast_len(int(4 * h + 2)) for h in half]
    x, y, z = np.meshgrid(*[np.fft.fftfreq(n) * n * s
                            for n, s in zip(shape, cell)], indexing="ij")
    d2 = x*x + y*y + z*z
    d2[0, 0, 0] = 1.0
    kernel = (3 * z*z / d2 - 1) / d2**1.5
    kernel[0, 0, 0] = 0.0
    field = irfftn(rfftn(sign, shape) * rfftn(kernel), shape)
    field = field[tuple(slice(0, n) for n in sign.shape)]
    return -np.prod(cell) * np.sum(sign * field) / (8 * np.pi * number)


# Lattice sums: a strongly tetragonal test cell and the example's cell
cubic = np.array([1.0, 1.0, 1.0])
test_cell = np.array([1.0, 1.0, 1.2])
ratio = 1.01
cell = np.array([1.0, 1.0, ratio])
shapes = {"needle-like 20:20:60": (20, 20, 60), "sphere 30:30:30": (30, 30, 30),
          "plate-like 60:60:20": (60, 60, 20)}
assert abs(tinfoil_field(cubic, 2.5) - 1 / 3) < 1e-10
for lattice in (test_cell, cell):
    assert abs(tinfoil_field(lattice, 2.0) - tinfoil_field(lattice, 3.0)) < 1e-9
    for axes in shapes.values():
        expected = tinfoil_field(lattice, 2.5) - depolarization_factor(axes)
        assert abs(shaped_field(lattice, axes) - expected) < 1e-5
displaced = (0.5, 0.3, 0.25)
sub_tinfoil = tinfoil_field(test_cell, 2.5, displaced)
sub_sphere = shaped_field(test_cell, (30, 30, 30), displaced)
assert abs(sub_sphere - sub_tinfoil + 1 / 3) < 1e-5

# Ideal metal plates (perfect screening) around a film of four layers
for lattice in (test_cell, cell):
    plate_values = plates_fields(lattice, 4)
    assert np.max(np.abs(plate_values - tinfoil_field(lattice, 2.5))) < 1e-6

# A polarization wave cut to a ball
for kr in (0.01, 1.0, 7.0, 60.0):
    g = spherical_jn(1, kr) / kr
    longitudinal, transverse = wave_in_ball(kr)
    assert abs(longitudinal - (-1 + 2 * g)) < 1e-9
    assert abs(transverse + g) < 1e-9

# Continuum energies, with background and surrounding permittivities
for eps_in, eps_out in ((1, 1), (5, 1), (1, 5), (1, 1e4)):
    predicted = 1 / (2 * (eps_in + 2 * eps_out))
    assert abs(continuum_energy(eps_in, eps_out)[0] / predicted - 1) < 3e-4
energy_total, energy_inside = continuum_energy(1, 1)
assert abs(energy_inside - 1 / 18) < 1e-4

# Whole finite spheres: in this non-cubic cell the surface layer leaves an
# error that falls roughly as a/R
test_tinfoil_energy = -tinfoil_field(test_cell, 2.5) / 2
excess_15 = sphere_pair_energy(test_cell, 15.0) - test_tinfoil_energy
excess_30 = sphere_pair_energy(test_cell, 30.0) - test_tinfoil_energy
assert abs(excess_30 - 1 / 6) < 0.01

print("Fields in P/eps0, energy densities in P^2/eps0:")
print(f"tin-foil local field, cubic cell: {tinfoil_field(cubic, 2.5):.6f}")
print(f"tin-foil local field, c/a = 1.20: {tinfoil_field(test_cell, 2.5):.6f}")
e_tf = tinfoil_field(cell, 2.5)
print(f"tin-foil local field, c/a = {ratio}: {e_tf:.6f}")
print(f"same, 4-layer film in metal plates: {plate_values.min():.6f}"
      f" to {plate_values.max():.6f}")
for name, axes in shapes.items():
    print(f"{name}: N = {depolarization_factor(axes):.6f},"
          f" direct local field = {shaped_field(cell, axes):.6f}")
print(f"displaced sublattice, c/a = 1.20: tin-foil {sub_tinfoil:.6f},"
      f" sphere {sub_sphere:.6f}")
for kr in (0.01, 7.0, 60.0):
    longitudinal, transverse = wave_in_ball(kr)
    print(f"wave in ball, kR = {kr}: P along k {longitudinal:.6f},"
          f" P across k {transverse:.6f}")
print(f"continuum sphere energy: total {energy_total:.5f},"
      f" inside {energy_inside:.5f}, outside {energy_total-energy_inside:.5f}")
print(f"discrete-sphere excess, c/a = 1.20: R = 15a {excess_15:.5f},"
      f" R = 30a {excess_30:.5f}")

# Example: rough values in the regime of room-temperature barium titanate
edge = 0.40e-9
polarization = 0.25
radius = 10e-9
eps_b = 5.0
breakdown = 1e8
gap_ev = 3.0
well_ev = 0.001
wall_energy = 0.010
volume = edge**3 * ratio
scale_ev = polarization**2 * volume / const.epsilon_0 / const.e
field = polarization / (3 * const.epsilon_0)
density = polarization**2 / (6 * const.epsilon_0)
excess_ev = density * volume / const.e
tinfoil_ev = -e_tf * scale_ev / 2
shift_ev = abs(tinfoil_field(cell, 3.0) - tinfoil_field(cell, 2.0)) * scale_ev / 2
field_b = polarization / (const.epsilon_0 * (eps_b + 2))
excess_b_ev = scale_ev / (2 * (eps_b + 2))
single = sphere_pair_energy(cell, radius / edge) + e_tf / 2
double = sphere_pair_energy(cell, radius / edge, True) + e_tf / 2
assert abs(single - 1 / 6) < 0.01
assert double < 0.75 * single
wall_ratio = (wall_energy * np.pi * radius**2
              / (density * 4 / 3 * np.pi * radius**3))

# Double well -2W x^2 + W x^4, x = P/P0; free charge compensates a fraction
# of the surface charge P.n (background response not counted in P)
critical = 1 - 2 * well_ev / excess_b_ev
x = np.linspace(0, 1.2, 12001)
minima = []
for fraction in (critical - 0.001, critical + 0.001):
    energy = (-2 * well_ev * x**2 + well_ev * x**4
              + (1 - fraction) * excess_b_ev * x**2)
    minima.append(x[np.argmin(energy)])
assert minima[0] == 0.0 and minima[1] > 0.1

print("Example inputs (rough):")
print(f"a = {edge*1e9:.2f} nm, c/a = {ratio}, P = {polarization*100:.0f} uC/cm2,"
      f" radius = {radius*1e9:.0f} nm")
print(f"background permittivity {eps_b:.0f}, breakdown {breakdown/1e8:.0f} MV/cm,"
      f" band gap {gap_ev:.0f} eV")
print(f"free-energy well {well_ev*1e3:.0f} meV per cell,"
      f" wall energy {wall_energy*1e3:.0f} mJ/m2")
print("Example results:")
print(f"cell volume: {volume*1e27:.5f} nm3")
print(f"dipole per cell: {polarization*volume/const.e*1e9:.4f} e nm")
print(f"P^2 v/eps0 per cell: {scale_ev:.4f} eV")
print(f"depolarization field P/(3 eps0): {field/1e8:.2f} MV/cm")
print(f"energy density P^2/(6 eps0): {density/1e6:.1f} J/cm3")
print(f"additional energy per cell: {excess_ev:.4f} eV")
print(f"tin-foil dipole energy per cell: {tinfoil_ev:.4f} eV")
print(f"large-sphere dipole energy per cell: {tinfoil_ev+excess_ev:.4f} eV")
print(f"shift of tin-foil energy, alpha 2/a to 3/a: {shift_ev:.1e} eV")
print("Effects neglected by the rigid vacuum model:")
print(f"field with background permittivity: {field_b/1e8:.2f} MV/cm")
print(f"additional energy with background: {excess_b_ev:.4f} eV per cell")
print(f"field/breakdown: rigid {field/breakdown:.0f},"
      f" with background {field_b/breakdown:.0f}")
print(f"voltage across sphere: rigid {2*radius*field:.0f} V,"
      f" with background {2*radius*field_b:.0f} V")
print(f"diameter where voltage drop equals gap, with background:"
      f" {gap_ev/field_b*1e9:.2f} nm")
print(f"additional energy with background / well depth: {excess_b_ev/well_ev:.0f}")
print(f"compensation of charge P.n needed for uniform P: {critical*100:.2f} %")
print(f"10 nm sphere excess: one domain {single:.4f},"
      f" two domains {double:.4f} P^2/eps0")
print(f"wall cost / rigid one-domain excess energy: {wall_ratio*100:.3f} %")
print(f"thermal energy at 300 K: {const.k*300/const.e*1e3:.1f} meV")
print("PASS")
```

It prints:

```
Fields in P/eps0, energy densities in P^2/eps0:
tin-foil local field, cubic cell: 0.333333
tin-foil local field, c/a = 1.20: 0.154412
tin-foil local field, c/a = 1.01: 0.323314
same, 4-layer film in metal plates: 0.323314 to 0.323314
needle-like 20:20:60: N = 0.108709, direct local field = 0.214604
sphere 30:30:30: N = 0.333333, direct local field = -0.010019
plate-like 60:60:20: N = 0.635389, direct local field = -0.312075
displaced sublattice, c/a = 1.20: tin-foil -0.104331, sphere -0.437664
wave in ball, kR = 0.01: P along k -0.333340, P across k -0.333330
wave in ball, kR = 7.0: P along k -1.026941, P across k 0.013470
wave in ball, kR = 60.0: P along k -0.999474, P across k -0.000263
continuum sphere energy: total 0.16666, inside 0.05555, outside 0.11111
discrete-sphere excess, c/a = 1.20: R = 15a 0.16259, R = 30a 0.16494
Example inputs (rough):
a = 0.40 nm, c/a = 1.01, P = 25 uC/cm2, radius = 10 nm
background permittivity 5, breakdown 1 MV/cm, band gap 3 eV
free-energy well 1 meV per cell, wall energy 10 mJ/m2
Example results:
cell volume: 0.06464 nm3
dipole per cell: 0.1009 e nm
P^2 v/eps0 per cell: 2.8479 eV
depolarization field P/(3 eps0): 94.12 MV/cm
energy density P^2/(6 eps0): 1176.5 J/cm3
additional energy per cell: 0.4746 eV
tin-foil dipole energy per cell: -0.4604 eV
large-sphere dipole energy per cell: 0.0143 eV
shift of tin-foil energy, alpha 2/a to 3/a: 1.6e-16 eV
Effects neglected by the rigid vacuum model:
field with background permittivity: 40.34 MV/cm
additional energy with background: 0.2034 eV per cell
field/breakdown: rigid 94, with background 40
voltage across sphere: rigid 188 V, with background 81 V
diameter where voltage drop equals gap, with background: 0.74 nm
additional energy with background / well depth: 203
compensation of charge P.n needed for uniform P: 99.02 %
10 nm sphere excess: one domain 0.1662, two domains 0.0800 P^2/eps0
wall cost / rigid one-domain excess energy: 0.064 %
thermal energy at 300 K: 25.9 meV
PASS
```
